# Energy of a Néel Wall with Interfacial Antisymmetric Exchange: a program that tests the result

```python
"""Result under test: a fully Neel wall with interfacial antisymmetric exchange
has energy per area sigma = 4 sqrt(A K) - pi D, with K = K_eff + K_D.
A: exchange stiffness, K_eff: effective perpendicular anisotropy,
K_D: local cost of wall charges (energy density K_D m_x^2),
D: antisymmetric exchange, density D (m_z dm_x/dx - m_x dm_z/dx).
Coherent units: nm, pJ/m, MJ/m^3, mJ/m^2 (pJ/m / nm = MJ/m^3 * nm = mJ/m^2).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize

A, K_EFF, K_D, D = 15.0, 0.50, 0.03, 1.0
D_WEAK = 0.1
HALF_LENGTH = 60.0
K = K_EFF + K_D
DELTA = np.sqrt(A / K)


def grid(h):
    return np.linspace(-HALF_LENGTH, HALF_LENGTH, int(round(2 * HALF_LENGTH / h)) + 1)


def make_wall(x, width, phi, polarity=1):
    """Trial wall; polarity 1 is up to down along x, -1 is down to up."""
    s = 1 / np.cosh(x / width)
    m = np.column_stack((s * np.cos(phi), s * np.sin(phi),
                         -polarity * np.tanh(x / width)))
    m[0] = (0, 0, polarity)
    m[-1] = (0, 0, -polarity)
    return m


def energy_and_gradient(m, h, a, k_eff, k_d, d):
    """Energy of a chain of unit vectors and its Cartesian gradient."""
    dm = m[1:] - m[:-1]
    mx, my, mz = m.T
    energy = a * np.sum(dm**2) / h
    energy += h * np.sum((k_eff + k_d) * mx**2 + k_eff * my**2)
    energy += d * np.sum(mz[:-1] * mx[1:] - mx[:-1] * mz[1:])
    g = np.zeros_like(m)
    g[1:] += 2 * a * dm / h
    g[:-1] -= 2 * a * dm / h
    g[:, 0] += 2 * h * (k_eff + k_d) * mx
    g[:, 1] += 2 * h * k_eff * my
    g[1:, 0] += d * mz[:-1]
    g[:-1, 2] += d * mx[1:]
    g[:-1, 0] -= d * mz[1:]
    g[1:, 2] -= d * mx[:-1]
    return energy, g


def energy_and_torque(m, h, d):
    """Energy and the gradient tangent to the sphere for interior spins."""
    e, g = energy_and_gradient(m, h, A, K_EFF, K_D, d)
    inner, gi = m[1:-1], g[1:-1]
    return e, gi - np.sum(gi * inner, axis=1)[:, None] * inner


def relax(h, d, phi_start, polarity=1, descent_steps=0):
    """Minimize over all interior spin directions, with fixed end spins.

    Optional small downhill steps come first, to leave a saddle safely.
    Vectors return to unit length between rounds of minimization.
    """
    m = make_wall(grid(h), 8.0, phi_start, polarity)
    step = 1.6 * h / (8 * A)  # below the stability limit 2 / (8 A / h)
    for _ in range(descent_steps):
        inner = m[1:-1] - step * energy_and_torque(m, h, d)[1]
        m[1:-1] = inner / np.sqrt(np.sum(inner**2, axis=1))[:, None]

    ends = m.copy()

    def unpack(flat):
        v = flat.reshape(-1, 3)
        norm = np.sqrt(np.sum(v**2, axis=1))[:, None]
        spins = ends.copy()
        spins[1:-1] = v / norm
        return spins, norm

    def objective(flat):
        spins, norm = unpack(flat)
        e, torque = energy_and_torque(spins, h, d)
        return e, (torque / norm).ravel()

    for _ in range(12):
        res = minimize(objective, m[1:-1].ravel(), jac=True, method="L-BFGS-B",
                       options=dict(maxiter=1500, maxfun=2000, maxcor=20,
                                    ftol=1e-15, gtol=1e-7))
        m = unpack(res.x)[0]
        e, torque = energy_and_torque(m, h, d)
        if np.max(np.abs(torque)) < 3e-5:
            break
    assert np.max(np.abs(torque)) < 3e-5, "relaxation not converged"
    return e, m


# Chiral density from Cartesian components, for arbitrary theta(x), phi(x)
xs = sp.symbols("x", real=True)
th, ph = sp.Function("theta")(xs), sp.Function("phi")(xs)
sx, sz = sp.sin(th) * sp.cos(ph), sp.cos(th)
density = sz * sp.diff(sx, xs) - sx * sp.diff(sz, xs)
angular = (sp.diff(th, xs) * sp.cos(ph)
           - sp.sin(th) * sp.cos(th) * sp.sin(ph) * sp.diff(ph, xs))
split = (-sp.diff(th, xs)
         + 2 * (1 + sp.cos(ph)) * sp.sin(th)**2 * sp.diff(th, xs)
         + sp.diff(sp.sin(th) * sp.cos(th) * (1 + sp.cos(ph)), xs))
for form in (angular, split):
    rest = sp.expand(density - form).subs(sp.sin(th)**2, 1 - sp.cos(th)**2)
    assert sp.simplify(sp.expand(rest)) == 0

# Free relaxation from a Bloch wall, two spacings, error of order h^2 removed
exchange_part = 4 * np.sqrt(A * K)
sigma = exchange_part - np.pi * D
e_coarse, _ = relax(0.5, D, np.pi / 2)
e_fine, m_fine = relax(0.25, D, np.pi / 2)
e_relaxed = (4 * e_fine - e_coarse) / 3
width_relaxed = 0.5 * 0.25 * np.sum(1 - m_fine[:, 2]**2)
assert abs(e_relaxed - sigma) < 2e-4
assert np.max(np.abs(m_fine[:, 1])) < 1e-3
assert m_fine[:, 0].min() < -0.99
assert abs(width_relaxed / DELTA - 1) < 5e-3

# Other starts: nearly the wrong sense, and the opposite domain polarity
e_wrong_start, m_wrong_start = relax(0.5, D, 0.1, descent_steps=10000)
e_reversed, m_reversed = relax(0.5, D, np.pi / 2, -1)
assert abs(e_wrong_start - e_coarse) < 1e-5, (e_wrong_start, e_coarse)
assert m_wrong_start[:, 0].min() < -0.99
assert abs(e_reversed - e_coarse) < 1e-5, (e_reversed, e_coarse)
assert m_reversed[:, 0].max() > 0.99

# Direct energy of the unfavoured sense and sign change at the upper limit
h_direct = 0.05
x = grid(h_direct)
neel = make_wall(x, DELTA, np.pi)
wrong = make_wall(x, DELTA, 0.0)
e_wrong = energy_and_gradient(wrong, h_direct, A, K_EFF, K_D, D)[0]
assert abs(e_wrong - (exchange_part + np.pi * D)) < 1e-3
d_upper = exchange_part / np.pi
assert energy_and_gradient(neel, h_direct, A, K_EFF, K_D, 0.99 * d_upper)[0] > 0
assert energy_and_gradient(neel, h_direct, A, K_EFF, K_D, 1.01 * d_upper)[0] < 0

# Lower bounds for monotone walls with varying azimuth, without wall charges
rng = np.random.default_rng(4)
x_trial = grid(0.25)
bound = 4 * np.sqrt(A * K_EFF) - np.pi * D
for _ in range(400):
    width = np.sqrt(A / K_EFF) * rng.uniform(0.7, 1.4)
    phi = np.pi + rng.uniform(0, 3) * np.sin(
        rng.uniform(0, 0.4) * x_trial + rng.uniform(0, 2 * np.pi))
    trial = make_wall(x_trial, width, phi)
    # tolerance: discretization error of order (h / width)^2
    assert energy_and_gradient(trial, 0.25, A, K_EFF, 0, D)[0] > bound - 3e-3
    assert energy_and_gradient(trial, 0.25, 0, 0, 0, D)[0] > -np.pi * D - 3e-3


def softest_tilt(d):
    """Lowest eigenvalue and mode of the m_y stability operator."""
    s = 1 / np.cosh(x[1:-1] / DELTA)
    diagonal = 2 * A / h_direct**2 + K * (1 - 2 * s**2) + d * s / DELTA - K_D
    off = np.full(len(s) - 1, -A / h_direct**2)
    val, vec = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    return val[0], vec[:, 0]


# Stability operator against the actual energy change of a perturbed wall
stiffness = {}
for d in (D, D_WEAK):
    value, mode = softest_tilt(d)
    mode = mode / np.max(np.abs(mode))
    epsilon = 1e-3
    tilted = neel.copy()
    tilted[1:-1, 1] += epsilon * mode
    tilted /= np.linalg.norm(tilted, axis=1)[:, None]
    change = (energy_and_gradient(tilted, h_direct, A, K_EFF, K_D, d)[0]
              - energy_and_gradient(neel, h_direct, A, K_EFF, K_D, d)[0])
    measured = change / (epsilon**2 * h_direct * np.sum(mode**2))
    assert abs(measured - value) < 2e-4
    stiffness[d] = value
assert stiffness[D] > 0 > stiffness[D_WEAK]

d_estimate = 4 * DELTA * K_D / np.pi
d_threshold = brentq(lambda d: softest_tilt(d)[0], 0.02, 1.0, xtol=1e-9)
assert 1.0 < d_threshold / d_estimate < 1.02

# Below threshold: constant-azimuth formulas against free relaxation
s_weak = np.pi * D_WEAK
e_tilt_formula = 4 * np.sqrt(A * K_EFF) * np.sqrt(1 - s_weak**2 / (16 * A * K_D))
c_formula = np.sqrt(s_weak**2 * K_EFF / (16 * A * K_D**2 - s_weak**2 * K_D))
e_w1, _ = relax(0.5, D_WEAK, np.pi / 2)
e_w2, m_weak = relax(0.25, D_WEAK, np.pi / 2)
e_weak = (4 * e_w2 - e_w1) / 3
c_relaxed = np.max(np.abs(m_weak[:, 0]))
e_neel_weak = exchange_part - s_weak
assert -2e-3 < e_weak - e_tilt_formula < 1e-4
assert abs(c_relaxed - c_formula) < 0.03
assert e_weak < e_neel_weak - 0.01

hartree = constants.physical_constants["Hartree energy"][0]
bohr = constants.physical_constants["Bohr radius"][0]
sigma_atomic = sigma * 1e-3 * bohr**2 / hartree

print(f"Exchange stiffness A = {A:.1f} pJ/m")
print(f"Effective anisotropy K_eff = {K_EFF:.2f} MJ/m^3")
print(f"Wall-charge constant K_D = {K_D:.2f} MJ/m^3")
print(f"Neel-plane anisotropy K = {K:.2f} MJ/m^3")
print(f"Antisymmetric exchange D = {D:.2f} mJ/m^2")
print(f"Width parameter Delta, formula = {DELTA:.3f} nm")
print(f"Width parameter, relaxed chain = {width_relaxed:.3f} nm")
print(f"4 sqrt(A K) = {exchange_part:.4f} mJ/m^2")
print(f"4 sqrt(A K_eff) = {4 * np.sqrt(A * K_EFF):.4f} mJ/m^2")
print(f"pi D = {np.pi * D:.4f} mJ/m^2")
print(f"Wall energy, formula = {sigma:.4f} mJ/m^2")
print(f"Wall energy, relaxed and extrapolated = {e_relaxed:.4f} mJ/m^2")
print(f"Wall energy, formula = {sigma_atomic:.4e} hartree/bohr^2")
print(f"Spacing 0.5 nm, from Bloch start = {e_coarse:.6f} mJ/m^2")
print(f"Spacing 0.5 nm, from unfavoured start = {e_wrong_start:.6f} mJ/m^2")
print(f"Unfavoured sense, direct energy = {e_wrong:.4f} mJ/m^2")
print(f"Threshold estimate 4 Delta K_D/pi = {d_estimate:.5f} mJ/m^2")
print(f"Threshold from stability operator = {d_threshold:.5f} mJ/m^2")
print(f"Upper limit 4 sqrt(A K)/pi = {d_upper:.4f} mJ/m^2")
print(f"Lowest tilt eigenvalue at D = {D:.2f} mJ/m^2: {stiffness[D]:.4f} MJ/m^3")
print(f"Weak D = {D_WEAK:.2f} mJ/m^2")
print(f"Lowest tilt eigenvalue at weak D = {stiffness[D_WEAK]:.4f} MJ/m^3")
print(f"Weak D, Neel-wall energy = {e_neel_weak:.4f} mJ/m^2")
print(f"Weak D, constant-azimuth energy = {e_tilt_formula:.4f} mJ/m^2")
print(f"Weak D, relaxed energy = {e_weak:.4f} mJ/m^2")
print(f"Weak D, -cos(phi) from formula = {c_formula:.3f} (no unit)")
print(f"Weak D, largest |m_x| in relaxed wall = {c_relaxed:.3f} (no unit)")
print("OK")
```

Printed output:

```
Exchange stiffness A = 15.0 pJ/m
Effective anisotropy K_eff = 0.50 MJ/m^3
Wall-charge constant K_D = 0.03 MJ/m^3
Neel-plane anisotropy K = 0.53 MJ/m^3
Antisymmetric exchange D = 1.00 mJ/m^2
Width parameter Delta, formula = 5.320 nm
Width parameter, relaxed chain = 5.319 nm
4 sqrt(A K) = 11.2783 mJ/m^2
4 sqrt(A K_eff) = 10.9545 mJ/m^2
pi D = 3.1416 mJ/m^2
Wall energy, formula = 8.1367 mJ/m^2
Wall energy, relaxed and extrapolated = 8.1367 mJ/m^2
Wall energy, formula = 5.2262e-06 hartree/bohr^2
Spacing 0.5 nm, from Bloch start = 8.134864 mJ/m^2
Spacing 0.5 nm, from unfavoured start = 8.134864 mJ/m^2
Unfavoured sense, direct energy = 14.4198 mJ/m^2
Threshold estimate 4 Delta K_D/pi = 0.20321 mJ/m^2
Threshold from stability operator = 0.20368 mJ/m^2
Upper limit 4 sqrt(A K)/pi = 3.5900 mJ/m^2
Lowest tilt eigenvalue at D = 1.00 mJ/m^2: 0.1158 MJ/m^3
Weak D = 0.10 mJ/m^2
Lowest tilt eigenvalue at weak D = -0.0153 MJ/m^3
Weak D, Neel-wall energy = 10.9641 mJ/m^2
Weak D, constant-azimuth energy = 10.8791 mJ/m^2
Weak D, relaxed energy = 10.8790 mJ/m^2
Weak D, -cos(phi) from formula = 0.481 (no unit)
Weak D, largest |m_x| in relaxed wall = 0.483 (no unit)
OK
```
